# Half-Coverage Isotherm of a One-Dimensional Adsorbate Lattice Gas: test program

```python
"""One-dimensional lattice gas with nearest-neighbour energy w.
Result under test: at half coverage d(theta)/d(mu/kT) = exp(-w/2kT)/4,
and the infinite chain has no phase transition at any T > 0.
Symbols: theta = coverage, x = (mu - site energy)/kT, bw = w/kT,
h = (x - bw)/2, z = exp(x) = p/p0 for a gas at pressure p.
Example: H2 adsorbed as a pair on the dimers of a Si(001) dimer row.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

STEP = 1e-3  # step in x for numerical derivatives


# ---------- closed formulas ----------
def closed_eigenvalues(x, bw):
    h = (x - bw) / 2
    root = np.sqrt(np.sinh(h)**2 + np.exp(bw))
    return np.exp(h) * (np.cosh(h) + root), np.exp(h) * (np.cosh(h) - root)


def closed_coverage(x, bw):
    s = np.sinh((x - bw) / 2)
    return 0.5 * (1 + s / np.sqrt(s**2 + np.exp(bw)))


def closed_slope(x, bw):
    h = (x - bw) / 2
    a = np.exp(bw)
    return 0.25 * a * np.cosh(h) / (np.sinh(h)**2 + a)**1.5


def x_at_coverage(theta, bw):
    s = (2*theta - 1) * np.exp(bw/2) / (2*np.sqrt(theta*(1 - theta)))
    return bw + 2*np.arcsinh(s)


def correlation_length(bw):
    return -1 / np.log(np.tanh(abs(bw) / 4))


def wall_density(bw):
    return 1 / (1 + np.exp(-bw / 2))


# ---------- numerical tools ----------
def bit_table(n):
    return (np.arange(2**n)[:, None] >> np.arange(n)) & 1


def log_partition(cover, site, pair, sites=1):
    """Log partition function per site from the numerical spectrum."""
    cover, site = np.asarray(cover, float), np.asarray(site, float)

    def f(x):
        g = x*cover - site
        matrix = np.exp((g[:, None] + g[None, :])/2 - pair)
        return np.log(np.max(np.abs(np.linalg.eigvals(matrix)))) / sites
    return f


def first(f, x):
    return (f(x + STEP) - f(x - STEP)) / (2*STEP)


def second(f, x):
    return (f(x + STEP) - 2*f(x) + f(x - STEP)) / STEP**2


def half_point(f):
    x = brentq(lambda t: first(f, t) - 0.5, -8, 8)
    return x, second(f, x)


def single_row(bw):
    return log_partition([0, 1], [0, 0], bw*np.outer([0, 1], [0, 1]))


# ---------- enumeration of every state of a ring ----------
N = 14
bits = bit_table(N)
number = bits.sum(1)
pairs = (bits * np.roll(bits, -1, axis=1)).sum(1)
for bw in (-1.0, 0.8):
    for shift in (0.0, 0.7):
        x = bw + shift
        weight = np.exp(x*number - bw*pairs)
        total = weight.sum()
        weight = weight / total
        big, small = closed_eigenvalues(x, bw)
        assert abs(total / (big**N + small**N) - 1) < 1e-11
        mean = weight @ number
        theta = closed_coverage(x, bw)
        # remaining differences are ring corrections of order N r^N
        assert abs(mean/N - theta) < 1e-6
        variance = weight @ (number - mean)**2
        assert abs(variance/N - closed_slope(x, bw)) < 1e-6
        r = small / big
        corr = weight @ (bits[:, 0]*bits[:, 3]) - (mean/N)**2
        assert abs(corr - theta*(1 - theta)*r**3) < 1e-6
        summed = theta*(1 - theta)*(1 + r)/(1 - r)
        assert abs(variance/N - summed) < 1e-6
        if shift == 0:
            walls = weight @ (bits[:, 0] != bits[:, 1])
            assert abs(walls - wall_density(bw)) < 1e-6

# ---------- half-coverage law from the numerical spectrum ----------
for bw in (-3.0, -0.7, 0.7, 3.0):
    f = single_row(bw)
    x_half, slope = half_point(f)
    assert abs(x_half - bw) < 1e-6
    assert abs(4*slope / np.exp(-bw/2) - 1) < 1e-5
    z, e = np.exp(x_half), 1e-3
    dz = (first(f, np.log(z*(1+e))) - first(f, np.log(z*(1-e)))) / (2*e*z)
    assert abs(4*dz / np.exp(-1.5*bw) - 1) < 1e-4  # finite step in z
    spectrum = np.linalg.eigvalsh(np.array(
        [[1, np.sqrt(z)], [np.sqrt(z), z*np.exp(-bw)]]))
    length = 1 / np.log(spectrum[1] / abs(spectrum[0]))
    assert abs(length / correlation_length(bw) - 1) < 1e-5
    for theta in (0.1, 0.9):
        assert abs(first(f, x_at_coverage(theta, bw)) - theta) < 1e-6

# ---------- steepest point: one maximum below w = kT ln 3, two above ----------
for bw, sign in ((1.0, -1), (1.2, 1)):
    f = single_row(bw)
    assert sign * (second(f, bw + 0.2) - second(f, bw)) > 1e-6
f = single_row(2.0)
peak = minimize_scalar(lambda t: -second(f, t), bounds=(2.5, 7),
                       method="bounded").x
assert abs(np.sinh((peak - 2)/2)**2 - (np.exp(2) - 3)/2) < 2e-2

# ---------- zeros of the ring partition function ----------
M = 12
ring = bit_table(M)
ring_number = ring.sum(1)
ring_pairs = (ring * np.roll(ring, -1, axis=1)).sum(1)
for bw in (-2.0, 2.0):
    coefficients = np.bincount(
        ring_number, weights=np.exp(-bw*(ring_pairs - ring_number)))
    u = np.roots(coefficients[::-1])  # u = z exp(-bw) = exp(2h)
    sinh2 = (u + 1/u - 2) / 4
    alpha = (2*np.arange(M) + 1) * np.pi / (2*M)
    expected = np.sort(-(np.sin(alpha)**2 + np.exp(bw)*np.cos(alpha)**2))
    assert np.max(np.abs(sinh2.imag)) < 1e-6
    assert np.max(np.abs(np.sort(sinh2.real) - expected)) < 1e-6


# ---------- mean field: direct maximization ----------
def mean_field_potential(theta, x, bw):
    entropy = -theta*np.log(theta) - (1 - theta)*np.log(1 - theta)
    return entropy + x*theta - bw*theta**2


def mean_field_coverage(x, bw):
    return minimize_scalar(lambda t: -mean_field_potential(t, x, bw),
                           bounds=(1e-6, 1 - 1e-6), method="bounded",
                           options={"xatol": 1e-10}).x


for bw in (-1.0, 1.0):
    numeric = (mean_field_coverage(bw + 0.01, bw)
               - mean_field_coverage(bw - 0.01, bw)) / 0.02
    assert abs(numeric - 1/(4 + 2*bw)) < 1e-4
grid = np.linspace(0.001, 0.999, 999)
for bw, maxima in ((-1.9, 1), (-2.1, 2)):
    v = mean_field_potential(grid, bw, bw)
    assert np.sum((v[1:-1] > v[:-2]) & (v[1:-1] > v[2:])) == maxima

# ---------- example inputs (rough typical or trial values) ----------
T = 800.0
k_eV = const.k / const.e
kT = k_eV * T
w_trial = 0.05            # eV
E_ads = -2.0              # eV per H2, zero-point energy included
bond = 0.074e-9           # m, H2 bond length
spacing = 0.384           # nm, dimer spacing along the row
stretch, bend = 2100., 600.  # 1/cm, two and four adsorbate modes
gas_mode = 4200.          # 1/cm, H2 vibration
mass = 2 * (const.m_p + const.m_e)


def vibration(wavenumber):
    return 1 / (1 - np.exp(-const.h*const.c*100*wavenumber/(const.k*T)))


thermal_length = const.h / np.sqrt(2*np.pi*mass*const.k*T)
J = np.arange(60)
rotor = const.hbar**2 / (2 * (mass/4) * bond**2) / (const.k*T)
spin_weight = np.where(J % 2 == 0, 1, 3) / 4
q_rot = np.sum(spin_weight * (2*J + 1) * np.exp(-rotor*J*(J + 1)))
assert abs(q_rot / (1/(2*rotor) + 1/6) - 1) < 0.01  # high-T expansion
q_int = q_rot * vibration(gas_mode)
q_ads = vibration(stretch)**2 * vibration(bend)**4
p0 = const.k*T/thermal_length**3 * q_int/q_ads * np.exp(E_ads/kT)

# gas link: canonical ideal gas from the levels of a box
box, molecules = 1e-7, 1000
n = np.arange(1, 60000)
levels = (const.hbar*np.pi*n/box)**2 / (2*mass)
q_box = np.sum(np.exp(-levels/(const.k*T)))**3 * q_int
z_canonical = (molecules + 1)/q_box * q_ads * np.exp(-E_ads/kT)
p_box = molecules*const.k*T/box**3
assert abs(z_canonical / (p_box/p0) - 1) < 3e-3  # finite box and number

print(f"temperature {T:.0f} K, kT = {kT:.5f} eV")
print(f"rough adsorption energy {E_ads:.2f} eV per H2")
print(f"rough adsorbate modes: 2 x {stretch:.0f}, 4 x {bend:.0f} 1/cm")
print(f"rough H2: bond {bond*1e9:.3f} nm, mode {gas_mode:.0f} 1/cm")
print(f"rough dimer spacing {spacing:.3f} nm")
print(f"thermal wavelength of H2 {thermal_length*1e9:.5f} nm")
print(f"q_rot = {q_rot:.3f}, q_int = {q_int:.3f}, q_ads = {q_ads:.3f}")
print(f"p0 = {p0:.4e} Pa = {p0/const.torr:.4e} Torr")
for w in (-w_trial, 0.0, w_trial):
    bw = w / kT
    p10, p50, p90 = [p0/const.torr*np.exp(x_at_coverage(t, bw))
                     for t in (0.1, 0.5, 0.9)]
    slope = closed_slope(bw, bw)
    print(f"w = {w:+.2f} eV: w/kT = {bw:+.4f}")
    print(f"  half-coverage slope {slope:.4f}, factor {4*slope:.4f}")
    print(f"  factor for linear pressure {np.exp(-1.5*bw):.4f}")
    print(f"  mean-field slope {1/(4 + 2*bw):.4f}")
    print(f"  p(0.1), p(0.5), p(0.9) = {p10:.3e}, {p50:.3e}, {p90:.3e} Torr")
    print(f"  p(0.9)/p(0.1) = {p90/p10:.1f}")
xi = correlation_length(w_trial/kT)
print(f"correlation length at {T:.0f} K: {xi:.3f} sites = {xi*spacing:.3f} nm")
print(f"shoulder at half coverage if w > kT ln 3 = {kT*np.log(3):.4f} eV")

# ---------- cooling of the attractive row ----------
T_mf = w_trial / (2*k_eV)
print(f"false mean-field transition, w = {-w_trial:.2f} eV: {T_mf:.1f} K")
print("exact attractive row: T, slope, corr. length, walls per site")
for temperature in (T, T_mf, 100.0):
    bw = -w_trial / (k_eV*temperature)
    print(f"  {temperature:.1f} K, {closed_slope(bw, bw):.4f}, "
          f"{correlation_length(bw):.3f} sites, {wall_density(bw):.4f}")

# ---------- neglected effects, one at a time ----------
w_cross, w_second = 0.01, 0.005   # eV, rough
split, tilt = 0.30, 0.05          # eV, rough
row_length = 50


def coupled_rows(bw, cross=w_cross/kT, rows=6):
    b = bit_table(rows)
    site = cross * (b*np.roll(b, -1, axis=1)).sum(1)
    return log_partition(b.sum(1), site, bw*(b @ b.T), rows)


def second_neighbours(bw):
    b = bit_table(2)
    pair = bw*np.outer(b[:, 1], b[:, 0]) + w_second/kT*(b @ b.T)
    return log_partition(b.sum(1), bw*b[:, 0]*b[:, 1], pair, 2)


def single_atoms(bw):
    c = np.array([0, 0.5, 1])
    return log_partition(c, [0, split/(2*kT) - np.log(2), 0],
                         bw*np.outer(c, c))


def tilting_dimers(bw):
    # states: occupied, clean in phase with the order, clean out of phase
    pair = np.array([[bw, 0, 0], [0, 0, tilt/kT], [0, tilt/kT, 0]])
    return log_partition([1, 0, 0], [0, 0, 0], pair)


def finite_row(bw):
    def f(x):
        v = np.array([1, np.exp(x/2)])
        t = np.array([[1, v[1]], [v[1], np.exp(x - bw)]])
        return np.log(v @ np.linalg.matrix_power(t, row_length-1) @ v)/row_length
    return f


bw = w_trial / kT
x_model, slope_model = half_point(single_row(bw))
print(f"neglected effects for w = {w_trial:+.2f} eV at {T:.0f} K:")
print("slope change; p(0.5) multiplier; slope(w)/slope(0)")
for label, model in (
        (f"row coupling {w_cross:.3f} eV", coupled_rows),
        (f"second neighbours {w_second:.3f} eV", second_neighbours),
        (f"single H, pair splitting {split:.2f} eV", single_atoms),
        (f"clean-dimer tilt, {tilt:.2f} eV", tilting_dimers),
        (f"row of {row_length} dimers", finite_row)):
    x_half, slope = half_point(model(bw))
    slope_zero = half_point(model(0.0))[1]
    print(f"  {label}: {100*(slope/slope_model - 1):+.1f} %; "
          f"{np.exp(x_half - x_model):.3f}; {slope/slope_zero:.3f}")
print(f"0.1 eV error in adsorption energy: p times {np.exp(0.1/kT):.2f}")
barrier, attempt = 2.5, 1e15
print(f"rough desorption barrier {barrier:.1f} eV, prefactor {attempt:.0e} 1/s")
print(f"  desorption time {np.exp(barrier/kT)/attempt:.1f} s")

# ---------- ordering of coupled rows in two dimensions ----------
T_order = brentq(lambda t: np.sinh(w_trial/(2*k_eV*t))
                 * np.sinh(w_cross/(2*k_eV*t)) - 1, 50, 1000)


def scaled_gap(temperature, rows):
    beta = 1 / (k_eV*temperature)
    b = bit_table(rows)
    g = (-beta*(w_trial + w_cross)*b.sum(1)
         + beta*w_cross*(b*np.roll(b, -1, axis=1)).sum(1))
    matrix = np.exp((g[:, None] + g[None, :])/2 + beta*w_trial*(b @ b.T))
    values = np.linalg.eigvalsh(matrix)
    return rows * np.log(values[-1]/values[-2])


T_strip = brentq(lambda t: scaled_gap(t, 8) - scaled_gap(t, 6),
                 0.7*T_order, 1.4*T_order, xtol=1e-3)
assert abs(T_strip/T_order - 1) < 0.03  # strips of finite width
print(f"2D ordering temperature of coupled rows {T_order:.1f} K")
print(f"  estimate from strips of 6 and 8 rows {T_strip:.1f} K")
print("PASS")
```

It prints:

```
temperature 800 K, kT = 0.06894 eV
rough adsorption energy -2.00 eV per H2
rough adsorbate modes: 2 x 2100, 4 x 600 1/cm
rough H2: bond 0.074 nm, mode 4200 1/cm
rough dimer spacing 0.384 nm
thermal wavelength of H2 0.04348 nm
q_rot = 4.721, q_int = 4.724, q_ads = 5.517
p0 = 2.8945e-02 Pa = 2.1710e-04 Torr
w = -0.05 eV: w/kT = -0.7253
  half-coverage slope 0.3593, factor 1.4371
  factor for linear pressure 2.9681
  mean-field slope 0.3922
  p(0.1), p(0.5), p(0.9) = 2.001e-05, 1.051e-04, 5.522e-04 Torr
  p(0.9)/p(0.1) = 27.6
w = +0.00 eV: w/kT = +0.0000
  half-coverage slope 0.2500, factor 1.0000
  factor for linear pressure 1.0000
  mean-field slope 0.2500
  p(0.1), p(0.5), p(0.9) = 2.412e-05, 2.171e-04, 1.954e-03 Torr
  p(0.9)/p(0.1) = 81.0
w = +0.05 eV: w/kT = +0.7253
  half-coverage slope 0.1740, factor 0.6958
  factor for linear pressure 0.3369
  mean-field slope 0.1835
  p(0.1), p(0.5), p(0.9) = 2.697e-05, 4.484e-04, 7.455e-03 Torr
  p(0.9)/p(0.1) = 276.4
correlation length at 800 K: 0.582 sites = 0.223 nm
shoulder at half coverage if w > kT ln 3 = 0.0757 eV
false mean-field transition, w = -0.05 eV: 290.1 K
exact attractive row: T, slope, corr. length, walls per site
  800.0 K, 0.3593, 0.582 sites, 0.4103
  290.1 K, 0.6796, 1.295 sites, 0.2689
  100.0 K, 4.5487, 9.088 sites, 0.0521
neglected effects for w = +0.05 eV at 800 K:
slope change; p(0.5) multiplier; slope(w)/slope(0)
  row coupling 0.010 eV: -5.0 %; 1.156; 0.711
  second neighbours 0.005 eV: -2.2 %; 1.075; 0.706
  single H, pair splitting 0.30 eV: -6.6 %; 1.000; 0.724
  clean-dimer tilt, 0.05 eV: -13.9 %; 1.484; 0.696
  row of 50 dimers: +0.6 %; 0.983; 0.700
0.1 eV error in adsorption energy: p times 4.27
rough desorption barrier 2.5 eV, prefactor 1e+15 1/s
  desorption time 5.6 s
2D ordering temperature of coupled rows 165.6 K
  estimate from strips of 6 and 8 rows 165.7 K
PASS
```
